# Quadratic Strain from Reversible 180-Degree Domain Walls in a Ferroelectric: a numerical check

```python
"""
Result under test: in a ferroelectric with equal up and down 180-degree domains,
reversible wall motion gives a strain quadratic in field,
    strain = d * kappa * E^2 = 2 Q eps eps_wall E^2,
although each domain has the linear piezoelectric strain +d E or -d E.
Symbols: Ps spontaneous polarization; eps stress-free permittivity of one domain;
Q electrostriction tensor element (local strain = Q P^2); d = 2 Q eps Ps;
xi = up fraction minus down fraction = kappa E; eps_wall = kappa Ps;
K = Ps^2/eps_wall, wall restoring energy density K xi^2/2;
eps_lam = permittivity of the domains when joined side by side, walls frozen.
For the quartic Landau energy used here, the domains' own nonlinearity changes
the total to 2 Q eps (eps_wall - eps_lam) E^2. Sixth- or eighth-order energies for
barium titanate make the (negative) domain term about twice as large.
SI units inside; engineering units in the printout.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import minimize

# ---------- rough parameters, regime of tetragonal barium titanate ----------
Ps = 0.26                       # C/m^2
eps_r, eps_wall_r = 170.0, 1000.0
eps, eps_wall = eps_r * epsilon_0, eps_wall_r * epsilon_0
Q33, Q31 = 0.11, -0.045         # m^4/C^2
s11, s12, s44 = 9e-12, -3e-12, 9e-12   # 1/Pa, at fixed polarization
thickness, width = 500e-9, 100e-9      # m
E0 = 2e6                        # V/m
kVcm = 1e5                      # V/m in one kV/cm

d33, d31 = 2 * Q33 * eps * Ps, 2 * Q31 * eps * Ps
kappa = eps_wall / Ps
K = Ps**2 / eps_wall
M_wall = d33 * kappa

# ---------- elastic laminate: wall normal x, polar axis z ----------
s_P = np.diag([s11] * 3 + [s44] * 3)
for i in range(3):
    for j in range(3):
        if i != j:
            s_P[i, j] = s12
d_vec = np.array([d31, d31, d33, 0, 0, 0])
s_E = s_P + np.outer(d_vec, d_vec) / eps      # compliance at fixed field
C_E = np.linalg.inv(s_E)


def laminate(fraction, C_up, C_down, free_up, free_down):
    """Minimize elastic energy; strains yy, zz, yz are common to both layers."""
    B_up, B_down = np.zeros((6, 9)), np.zeros((6, 9))
    for col, comp in enumerate((1, 2, 3)):
        B_up[comp, col] = B_down[comp, col] = 1
    for col, comp in enumerate((0, 4, 5)):
        B_up[comp, 3 + col] = 1
        B_down[comp, 6 + col] = 1
    layers = ((fraction, C_up, B_up, free_up),
              (1 - fraction, C_down, B_down, free_down))
    A = sum(v * B.T @ C @ B for v, C, B, e in layers)
    rhs = sum(v * B.T @ C @ e for v, C, B, e in layers)
    y = np.linalg.solve(A, rhs)
    mean = sum(v * B @ y for v, C, B, e in layers)
    energy = sum(0.5 * v * (B @ y - e) @ C @ (B @ y - e)
                 for v, C, B, e in layers)
    return mean, energy


f_test = 0.6
free = d_vec * E0
mean_strain, misfit = laminate(f_test, C_E, C_E, free, -free)
assert np.allclose(mean_strain, (2 * f_test - 1) * free, rtol=1e-9, atol=1e-15)
plane = np.ix_([1, 2], [1, 2])
d_plane = d_vec[[1, 2]]
stiff_plane = np.linalg.inv(s_E[plane])
misfit_formula = 2 * f_test * (1 - f_test) * E0**2 * d_plane @ stiff_plane @ d_plane
assert np.isclose(misfit, misfit_formula, rtol=1e-9)
# control: unequal stiffness spoils the simple average
unequal, _ = laminate(f_test, C_E, 1.5 * C_E, free, -free)
unequal_ratio = unequal[2] / ((2 * f_test - 1) * free[2])
assert abs(unequal_ratio - 1) > 0.05

# ---------- walls on unequal springs, unit width and polarization ----------
springs = np.array([1.0, 2.5, 0.7, 1.8, 3.0, 1.2])
signs = np.array([1, -1, 1, -1, 1, -1])
small_field = 0.01


def imbalance(u):
    return np.mean(signs * (1 + np.roll(u, -1) - u))


def wall_energy(u):
    return -small_field * len(u) * imbalance(u) + 0.5 * np.sum(springs * u**2)


relaxed = minimize(wall_energy, np.zeros(6), method="BFGS", options={"gtol": 1e-7})
assert np.isclose(imbalance(relaxed.x), 4 * small_field * np.mean(1 / springs),
                  rtol=1e-3)

# ---------- nonlinear domains plus wall, in reduced units ----------
# p = P/Ps, e = eps E/Ps, energies in Ps^2/eps, t = Q33 * stress * eps
Q_plane = np.array([Q31, Q33])
c_misfit = Q_plane @ np.linalg.inv(s_P[plane]) @ Q_plane
gamma = c_misfit * eps * Ps**2
eps_lam = eps / (1 + 4 * gamma)
assert np.isclose(eps_lam, eps - d_plane @ stiff_plane @ d_plane, rtol=1e-9)

pu, pd, xi, e, k, t, x0 = sp.symbols("pu pd xi e k t x0", real=True)
f_up, f_dn = (1 + xi) / 2, (1 - xi) / 2


def landau(p):
    return -p**2 / 4 + p**4 / 8


energy = (f_up * landau(pu) + f_dn * landau(pd)
          + f_up * f_dn * gamma * (pu**2 - pd**2)**2 / 2
          - e * (f_up * pu + f_dn * pd) - t * (f_up * pu**2 + f_dn * pd**2)
          + k * (xi - x0)**2 / 2)
unknowns = (pu, pd, xi)
gradient = [sp.diff(energy, v) for v in unknowns]
args = (pu, pd, xi, e, k, t, x0)
grad_fn = sp.lambdify(args, gradient, "numpy")
hess_fn = sp.lambdify(args, sp.hessian(energy, unknowns), "numpy")
k_wall = eps / eps_wall


def respond(field, spring=k_wall, stress=0.0, start=0.0):
    """Return reduced strain <p^2>-1, mean p, and xi at the stationary state."""
    v = np.array([1.0, -1.0, start])
    for _ in range(60):
        g = np.array(grad_fn(*v, field, spring, stress, start), dtype=float)
        H = np.array(hess_fn(*v, field, spring, stress, start), dtype=float)
        step = np.linalg.solve(H, g)
        v = v - step
        if np.max(np.abs(step)) < 1e-14:
            break
    assert np.max(np.abs(step)) < 1e-11
    up, dn = (1 + v[2]) / 2, (1 - v[2]) / 2
    return up * v[0]**2 + dn * v[1]**2 - 1, up * v[0] + dn * v[1], v[2]


h = 1e-3
M_red = 2 * (eps_wall - eps_lam) / eps
s_plus, p_plus, xi_plus = respond(h)
s_minus = respond(-h)[0]
assert np.isclose(s_plus / h**2, M_red, rtol=2e-3)
assert abs(s_plus - s_minus) < 1e-6 * s_plus
assert np.isclose(xi_plus, h * eps_wall / eps, rtol=1e-3)
assert np.isclose(p_plus / h, (eps_wall + eps_lam) / eps, rtol=1e-3)
# frozen walls: only the negative quadratic strain of the domains remains
s_frozen, p_frozen, _ = respond(h, spring=1e9)
assert np.isclose(s_frozen / h**2, -2 * eps_lam / eps, rtol=2e-3)
assert np.isclose(p_frozen / h, eps_lam / eps, rtol=1e-3)
# initial imbalance restores a linear piezoelectric strain
x_start = 0.2
slope = (respond(h, start=x_start)[0] - respond(-h, start=x_start)[0]) / (2 * h)
assert np.isclose(slope, 2 * x_start, rtol=2e-3)
# apparent electrostriction coefficient from strain over mean polarization squared
M_total = 2 * Q33 * eps * (eps_wall - eps_lam)
Q_apparent = M_total / (eps_wall + eps_lam)**2
assert np.isclose(Q33 * s_plus / p_plus**2, Q_apparent, rtol=3e-3)
# converse effect: permittivity changes with stress
dt = 1e-4
converse = (respond(h, stress=dt)[1] - respond(h, stress=-dt)[1]) / (2 * dt * h) / 2
assert np.isclose(converse, M_red, rtol=3e-3)


# ---------- relaxing walls, reduced strain = xi * field ----------
def harmonics(bias, ac, omega_tau, periods=20, n=256):
    """Integrate wall relaxation; return mean, first, second harmonic."""
    theta = 2 * np.pi * (periods - 1 + np.arange(n) / n)
    sol = solve_ivp(lambda a, x: (bias + ac * np.cos(a) - x) / omega_tau,
                    (0, 2 * np.pi * periods), [bias], t_eval=theta,
                    method="DOP853", rtol=1e-9, atol=1e-12)
    strain = sol.y[0] * (bias + ac * np.cos(theta))
    return (strain.mean(), 2 * np.mean(strain * np.exp(-1j * theta)),
            2 * np.mean(strain * np.exp(-2j * theta)))


wt = 0.5
mean_h, first_h, second_h = harmonics(0.0, 1.0, wt)
assert abs(first_h) < 1e-6
assert np.isclose(mean_h, 0.5 * (1 / (1 + 1j * wt)).real, rtol=1e-5)
assert np.isclose(second_h, 0.5 / (1 + 1j * wt), rtol=1e-5)
biased = {}
for w_test in (0.2, 5.0):
    biased[w_test] = harmonics(1.0, 0.01, w_test)[1] / 0.01
    assert np.isclose(biased[w_test], 1 + 1 / (1 + 1j * w_test), rtol=1e-5)

# ---------- worked example ----------
xi0 = kappa * E0
strain_wall = M_wall * E0**2
strain_total = M_total * E0**2


def full_strain(field):
    return Q33 * Ps**2 * respond(eps * field / Ps)[0]


strain_full = full_strain(E0)
exponent = np.log(strain_full / full_strain(E0 / 10)) / np.log(10)
assert abs(exponent - 2) < 0.05
rayleigh = 5.0          # rough relative permittivity gained per kV/cm
expansion = 1e-5        # assumed thermal expansion, 1/K; omits the contraction along z as Ps falls on warming
electrode = 0.5 * (eps_wall + eps_lam) * E0**2 * s_E[2, 2]
bias_field = E0 / 2

print(f"spontaneous polarization Ps = {Ps*100:.1f} uC/cm2")
print(f"relative permittivity: domain {eps_r:.0f}, wall {eps_wall_r:.0f}")
print(f"electrostriction Q33 = {Q33:.3f}, Q31 = {Q31:.3f} m4/C2")
print(f"compliances s11, s12, s44 = {s11*1e12:.1f}, {s12*1e12:.1f}, {s44*1e12:.1f} 1/TPa")
print(f"membrane thickness = {thickness*1e9:.0f} nm, domain width = {width*1e9:.0f} nm")
print(f"peak field E0 = {E0/kVcm:.1f} kV/cm, voltage = {E0*thickness:.2f} V")
print(f"piezoelectric d33 = {d33*1e12:.2f} pm/V, d31 = {d31*1e12:.2f} pm/V")
print(f"kappa = {kappa*kVcm:.5f} per kV/cm")
print(f"restoring constant K = {K/1e6:.3f} MJ/m3")
print(f"wall spring k = {4*K/width:.3e} N/m3")
print(f"wall pressure 2 Ps E0 = {2*Ps*E0/1e6:.3f} MPa")
print(f"fraction difference xi at E0 = {xi0:.4f}")
print(f"up fraction at E0 = {(1+xi0)/2:.4f}")
print(f"wall displacement at E0 = {xi0*width/2*1e9:.3f} nm")
print(f"free strain of one domain d33 E0 = {d33*E0*1e6:.2f} ppm")
print(f"wall coefficient d33 kappa = {M_wall:.4e} m2/V2")
print(f"wall strain at E0 = {strain_wall*1e6:.3f} ppm")
print(f"thickness change from walls = {strain_wall*thickness*1e12:.3f} pm")
print(f"joined-domain relative permittivity = {eps_lam/epsilon_0:.2f}")
print(f"domain quadratic strain at E0 = {(strain_total-strain_wall)*1e6:.3f} ppm")
print(f"domain term / wall term = {-eps_lam/eps_wall*100:.2f} percent")
print(f"total coefficient M = {M_total:.4e} m2/V2")
print(f"total quadratic strain at E0 = {strain_total*1e6:.3f} ppm")
print(f"total thickness change = {strain_total*thickness*1e12:.3f} pm")
print("field (kV/cm), wall law (ppm), total law (ppm), full model (ppm):")
for field in (-E0, E0 / 4, E0 / 2, E0):
    print(f"  {field/kVcm:6.1f} {M_wall*field**2*1e6:9.4f} "
          f"{M_total*field**2*1e6:9.4f} {full_strain(field)*1e6:9.4f}")
print(f"full-model exponent from E0/10 to E0 = {exponent:.4f}")
print(f"higher orders at E0 = {(strain_full/strain_total-1)*100:.2f} percent")
print(f"apparent electrostriction = {Q_apparent:.5f} m4/C2")
print(f"apparent / true electrostriction = {Q_apparent/Q33:.4f}")
print(f"linear saturation estimate 1/kappa = {1/kappa/kVcm:.1f} kV/cm")
print(f"linear coefficient for initial xi = {x_start:.1f}: {x_start*d33*1e12:.2f} pm/V")
print(f"bias field = {bias_field/kVcm:.1f} kV/cm")
print(f"wall-induced d, slow drive = {2*M_wall*bias_field*1e12:.3f} pm/V")
print(f"wall-induced d, fast drive = {M_wall*bias_field*1e12:.3f} pm/V")
for w_test, value in biased.items():
    print(f"simulated d/(d33 kappa Eb) at omega tau {w_test:.1f} = {abs(value):.4f}")
print(f"2-omega amplitude / static value at omega tau {wt:.1f} = {2*abs(second_h):.4f}")
print(f"mean strain ratio, stiffness 1:1.5, up fraction {f_test:.1f} = {unequal_ratio:.4f}")
print(f"assumed Rayleigh slope = {rayleigh:.1f} per kV/cm")
print(f"irreversible addition at peak = {rayleigh*E0/kVcm/eps_wall_r*100:.1f} percent")
print(f"electrode-attraction strain scale = {electrode*1e6:.3f} ppm")
print(f"assumed thermal expansion = {expansion*1e6:.1f} ppm/K")
print(f"warming with strain equal to wall strain = {strain_wall/expansion:.2f} K")
print("all assertions hold")
```

Output:

```
spontaneous polarization Ps = 26.0 uC/cm2
relative permittivity: domain 170, wall 1000
electrostriction Q33 = 0.110, Q31 = -0.045 m4/C2
compliances s11, s12, s44 = 9.0, -3.0, 9.0 1/TPa
membrane thickness = 500 nm, domain width = 100 nm
peak field E0 = 20.0 kV/cm, voltage = 1.00 V
piezoelectric d33 = 86.10 pm/V, d31 = -35.22 pm/V
kappa = 0.00341 per kV/cm
restoring constant K = 7.635 MJ/m3
wall spring k = 3.054e+14 N/m3
wall pressure 2 Ps E0 = 1.040 MPa
fraction difference xi at E0 = 0.0681
up fraction at E0 = 0.5341
wall displacement at E0 = 3.405 nm
free strain of one domain d33 E0 = 172.20 ppm
wall coefficient d33 kappa = 2.9320e-18 m2/V2
wall strain at E0 = 11.728 ppm
thickness change from walls = 5.864 pm
joined-domain relative permittivity = 109.63
domain quadratic strain at E0 = -1.286 ppm
domain term / wall term = -10.96 percent
total coefficient M = 2.6106e-18 m2/V2
total quadratic strain at E0 = 10.442 ppm
total thickness change = 5.221 pm
field (kV/cm), wall law (ppm), total law (ppm), full model (ppm):
   -20.0   11.7281   10.4424   10.4445
     5.0    0.7330    0.6527    0.6527
    10.0    2.9320    2.6106    2.6107
    20.0   11.7281   10.4424   10.4445
full-model exponent from E0/10 to E0 = 2.0001
higher orders at E0 = 0.02 percent
apparent electrostriction = 0.02705 m4/C2
apparent / true electrostriction = 0.2459
linear saturation estimate 1/kappa = 293.6 kV/cm
linear coefficient for initial xi = 0.2: 17.22 pm/V
bias field = 10.0 kV/cm
wall-induced d, slow drive = 5.864 pm/V
wall-induced d, fast drive = 2.932 pm/V
simulated d/(d33 kappa Eb) at omega tau 0.2 = 1.9709
simulated d/(d33 kappa Eb) at omega tau 5.0 = 1.0561
2-omega amplitude / static value at omega tau 0.5 = 0.8944
mean strain ratio, stiffness 1:1.5, up fraction 0.6 = -0.0000
assumed Rayleigh slope = 5.0 per kV/cm
irreversible addition at peak = 10.0 percent
electrode-attraction strain scale = 0.274 ppm
assumed thermal expansion = 10.0 ppm/K
warming with strain equal to wall strain = 1.17 K
all assertions hold
```
